# Gap Errors from the Dielectric Constant in Hybrids: Silicon and LiF: test program

```python
"""
Result under test: in a hybrid with exact-exchange fraction alpha = 1/epsilon,
a fractional error delta in epsilon changes the gap by
    dE = -(S/epsilon) * delta/(1+delta),   S = (E_PBE0 - E_PBE)/0.25.
epsilon : electronic dielectric constant
S       : slope of the gap with alpha, in eV
The slope recipe is tested on self-consistent hybrid calculations for an
embedded LiF cluster and for silane. Silicon and LiF crystal inputs are rough
typical values. A Penn model sizes the feedback of the gap on epsilon.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from pyscf import gto, dft

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
DELTA = 0.10

# Rough typical inputs: gaps in eV, cubic lattice constant in angstrom.
# Both cubic cells hold 32 valence electrons (8 x 4 and 4 x 8).
solids = {
    "Si": dict(pbe=0.6, pbe0=1.8, eps=12.0, a=5.4, electrons=32),
    "LiF": dict(pbe=9.0, pbe0=12.0, eps=1.9, a=4.0, electrons=32),
}


def lattice_charges(half_width, spacing):
    """Rock-salt cube centred on F, with fractional boundary charges."""
    sites, charges = [], []
    for site in itertools.product(range(-half_width, half_width + 1), repeat=3):
        weight = 0.5 ** sum(abs(i) == half_width for i in site)
        sites.append(site)
        charges.append((-1.0 if sum(site) % 2 == 0 else 1.0) * weight)
    return np.array(sites) * spacing, np.array(charges)


def site_potential_difference(half_width, spacing):
    """Potential at F minus potential at a neighbouring Li, in volts."""
    points, charges = lattice_charges(half_width, spacing)
    values = []
    for target in (np.zeros(3), np.array([spacing, 0.0, 0.0])):
        distance = np.linalg.norm(points - target, axis=1)
        others = distance > 1e-6
        values.append(np.sum(charges[others] / distance[others]))
    return (values[0] - values[1]) * HARTREE_EV * BOHR_ANG


def hybrid_gaps(atoms, charge, basis, fractions, points=None, point_q=None):
    """Self-consistent gaps (eV) and unrelaxed exchange slope at alpha = 0."""
    mol = gto.M(atom=atoms, charge=charge, basis=basis, verbose=0)
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    if points is not None:
        for position, q in zip(points / BOHR_ANG, point_q):
            with mol.with_rinv_origin(position):
                core = core - q * mol.intor("int1e_rinv")
    mf = dft.RKS(mol)
    mf.get_hcore = lambda *args: core
    mf.grids.atom_grid = (40, 110)
    mf.conv_tol = 1e-8
    homo = mol.nelectron // 2 - 1
    density, gaps, bare_slope = None, [], None
    for alpha in fractions:
        if alpha == 0:
            mf.xc = "PBE,PBE"
        else:
            mf.xc = f"{alpha:.8f}*HF + {1 - alpha:.8f}*PBE, PBE"
        mf.kernel(dm0=density)
        assert mf.converged
        density = np.asarray(mf.make_rdm1())
        gaps.append((mf.mo_energy[homo + 1] - mf.mo_energy[homo]) * HARTREE_EV)
        if alpha == 0:
            exact_exchange = -0.5 * mf.get_k(mol, density)
            pbe_exchange = mf._numint.nr_rks(mol, mf.grids, "PBE,", density)[2]
            difference = exact_exchange - np.asarray(pbe_exchange)
            low, high = mf.mo_coeff[:, homo], mf.mo_coeff[:, homo + 1]
            bare_slope = (high @ difference @ high
                          - low @ difference @ low) * HARTREE_EV
    return np.array(gaps), bare_slope


# ---- Estimate for the two crystals ----
print("Rough inputs and gap errors")
for name, s in solids.items():
    s["jump"] = s["pbe0"] - s["pbe"]
    s["slope"] = s["jump"] / 0.25
    s["sens"] = s["slope"] / s["eps"]
    s["gap"] = s["pbe"] + s["sens"]
    s["share"] = s["sens"] / s["gap"]
    up = s["pbe"] + s["slope"] / (s["eps"] * (1 + DELTA)) - s["gap"]
    down = s["pbe"] + s["slope"] / (s["eps"] * (1 - DELTA)) - s["gap"]
    # the first-order law must lie between the two finite changes
    assert -up < s["sens"] * DELTA < down
    print(f"{name}: PBE gap {s['pbe']:.1f} eV, PBE0 gap {s['pbe0']:.1f} eV, "
          f"epsilon {s['eps']:.1f}")
    print(f"{name}: alpha {1 / s['eps']:.3f}, slope S {s['slope']:.1f} eV, "
          f"hybrid gap {s['gap']:.2f} eV")
    print(f"{name}: S/epsilon {s['sens']:.3f} eV, "
          f"first-order 10% error {s['sens'] * DELTA:.3f} eV")
    print(f"{name}: epsilon +10% {up:+.3f} eV, -10% {down:+.3f} eV")
    print(f"{name}: error as share of gap {100 * s['share'] * DELTA:.1f} %")

si, lif = solids["Si"], solids["LiF"]
ratio = lif["sens"] / si["sens"]
relative_ratio = lif["share"] / si["share"]
print(f"LiF/Si slope factor {lif['slope'] / si['slope']:.2f}, "
      f"screening factor {si['eps'] / lif['eps']:.2f}")
print(f"LiF/Si error ratio in eV {ratio:.1f}, in percent of gap "
      f"{relative_ratio:.2f}")

ratios, relative_ratios = [], []
for f in itertools.product((0.9, 1.1), repeat=4):
    s_si = si["jump"] * f[0] / 0.25 / (si["eps"] * f[1])
    s_lif = lif["jump"] * f[2] / 0.25 / (lif["eps"] * f[3])
    ratios.append(s_lif / s_si)
    relative_ratios.append(s_lif / (lif["pbe"] + s_lif)
                           / (s_si / (si["pbe"] + s_si)))
assert min(ratios) > 5
assert min(relative_ratios) < 1 < max(relative_ratios)
print(f"Ratio in eV with 10% input errors: {min(ratios):.1f} to "
      f"{max(ratios):.1f}")
print(f"Ratio in percent with 10% input errors: {min(relative_ratios):.2f} to "
      f"{max(relative_ratios):.2f}")

# ---- Feedback of the gap on epsilon, Penn model ----
print("Feedback if epsilon follows the hybrid gap (Penn model)")
for name, s in solids.items():
    density_si = s["electrons"] / (s["a"] * 1e-10) ** 3
    plasma = const.hbar / const.e * np.sqrt(
        density_si * const.e**2 / (const.epsilon_0 * const.m_e))
    penn = plasma / np.sqrt(s["eps"] - 1)
    amplification = 1 / (1 - 2 * (1 - 1 / s["eps"]) * s["sens"] / penn)

    def self_consistent_shift(delta):
        alpha0 = 1 / s["eps"]

        def mismatch(alpha):
            average_gap = penn + s["slope"] * (alpha - alpha0)
            eps = (1 + delta) * (1 + (plasma / average_gap) ** 2)
            return alpha * eps - 1
        alpha = brentq(mismatch, 0.6 * alpha0, 1.5 * alpha0, xtol=1e-14)
        return s["slope"] * (alpha - alpha0)

    h = 1e-3
    numeric = (self_consistent_shift(h) - self_consistent_shift(-h)) / (2 * h)
    assert abs(numeric / (-s["sens"] * amplification) - 1) < 1e-3
    print(f"{name}: lattice constant {s['a']:.1f} angstrom, "
          f"plasma energy {plasma:.1f} eV")
    print(f"{name}: Penn gap {penn:.1f} eV, amplification {amplification:.2f}, "
          f"+10% gives {self_consistent_shift(DELTA):+.3f} eV")

# ---- Self-consistent tests of the slope recipe ----
spacing = lif["a"] / 2
points, charges = lattice_charges(4, spacing)
outside = np.abs(points).sum(axis=1) > 1.01 * spacing
cluster = [("F", (0.0, 0.0, 0.0))]
for axis in range(3):
    for sign in (-1, 1):
        position = [0.0, 0.0, 0.0]
        position[axis] = sign * spacing
        cluster.append(("Li", tuple(position)))
bond = 1.5
c = bond / np.sqrt(3)
silane = [("Si", (0.0, 0.0, 0.0)), ("H", (c, c, c)), ("H", (c, -c, -c)),
          ("H", (-c, c, -c)), ("H", (-c, -c, c))]
cases = [
    ("LiF cluster", cluster, 5, lif["eps"], points[outside], charges[outside]),
    ("SiH4", silane, 0, si["eps"], None, None),
]
print("Self-consistent PBE hybrids, def2-SVP basis")
print(f"Li-F distance {spacing:.2f} angstrom, Si-H distance {bond:.2f} angstrom")
for name, atoms, charge, eps, pts, qs in cases:
    fractions = [0.0, 0.25, 1 / eps, 1 / (eps * (1 + DELTA))]
    gaps, bare = hybrid_gaps(atoms, charge, "def2-svp", fractions, pts, qs)
    slope = (gaps[1] - gaps[0]) / 0.25
    line = gaps[0] + slope / eps
    direct_error = gaps[3] - gaps[2]
    formula_error = -slope / eps * DELTA / (1 + DELTA)
    assert gaps[0] > 0 and slope > 0
    assert abs(gaps[2] - line) < 0.10 * slope / eps
    assert abs(direct_error / formula_error - 1) < 0.15
    assert abs(bare / slope - 1) < 0.30
    large, _ = hybrid_gaps(atoms, charge, "def2-tzvp", [0.0, 0.25], pts, qs)
    large_slope = (large[1] - large[0]) / 0.25
    assert abs(large_slope / slope - 1) < 0.25
    print(f"{name}: gap {gaps[0]:.3f} eV at alpha 0, {gaps[1]:.3f} eV at 0.25")
    print(f"{name}: slope {slope:.2f} eV, unrelaxed exchange slope {bare:.2f} eV")
    print(f"{name}: alpha {1 / eps:.3f}, direct gap {gaps[2]:.3f} eV, "
          f"line {line:.3f} eV")
    print(f"{name}: +10% epsilon, direct {direct_error:+.4f} eV, "
          f"formula {formula_error:+.4f} eV")
    print(f"{name}: def2-TZVP shifts PBE gap {large[0] - gaps[0]:+.3f} eV, "
          f"slope {large_slope - slope:+.2f} eV")

v_small = site_potential_difference(4, spacing)
v_large = site_potential_difference(8, spacing)
print(f"F-Li site potential difference {v_small:.3f} V, "
      f"larger array shifts it {v_large - v_small:+.4f} V")
print("all good")
```

Printed output:

```
Rough inputs and gap errors
Si: PBE gap 0.6 eV, PBE0 gap 1.8 eV, epsilon 12.0
Si: alpha 0.083, slope S 4.8 eV, hybrid gap 1.00 eV
Si: S/epsilon 0.400 eV, first-order 10% error 0.040 eV
Si: epsilon +10% -0.036 eV, -10% +0.044 eV
Si: error as share of gap 4.0 %
LiF: PBE gap 9.0 eV, PBE0 gap 12.0 eV, epsilon 1.9
LiF: alpha 0.526, slope S 12.0 eV, hybrid gap 15.32 eV
LiF: S/epsilon 6.316 eV, first-order 10% error 0.632 eV
LiF: epsilon +10% -0.574 eV, -10% +0.702 eV
LiF: error as share of gap 4.1 %
LiF/Si slope factor 2.50, screening factor 6.32
LiF/Si error ratio in eV 15.8, in percent of gap 1.03
Ratio in eV with 10% input errors: 10.6 to 23.6
Ratio in percent with 10% input errors: 0.81 to 1.31
Feedback if epsilon follows the hybrid gap (Penn model)
Si: lattice constant 5.4 angstrom, plasma energy 16.7 eV
Si: Penn gap 5.0 eV, amplification 1.17, +10% gives -0.042 eV
LiF: lattice constant 4.0 angstrom, plasma energy 26.3 eV
LiF: Penn gap 27.7 eV, amplification 1.28, +10% gives -0.717 eV
Self-consistent PBE hybrids, def2-SVP basis
Li-F distance 2.00 angstrom, Si-H distance 1.50 angstrom
LiF cluster: gap 8.775 eV at alpha 0, 11.023 eV at 0.25
LiF cluster: slope 8.99 eV, unrelaxed exchange slope 10.02 eV
LiF cluster: alpha 0.526, direct gap 13.538 eV, line 13.508 eV
LiF cluster: +10% epsilon, direct -0.4375 eV, formula -0.4303 eV
LiF cluster: def2-TZVP shifts PBE gap +0.342 eV, slope -0.11 eV
SiH4: gap 9.013 eV at alpha 0, 11.261 eV at 0.25
SiH4: slope 8.99 eV, unrelaxed exchange slope 8.99 eV
SiH4: alpha 0.083, direct gap 9.762 eV, line 9.762 eV
SiH4: +10% epsilon, direct -0.0681 eV, formula -0.0681 eV
SiH4: def2-TZVP shifts PBE gap -0.342 eV, slope -0.26 eV
F-Li site potential difference 25.164 V, larger array shifts it +0.0000 V
all good
```
